# Why nearly complete melting of silicon films gives large lateral grains: test program

```python
"""Lateral growth from sparse solid survivors in a nearly melted silicon film.

Result under test: mean survivor grain area = integral 2 pi R exp(-pi N R^2) Q dR,
N = survivors per area, R = radius grown, Q = chance that nucleated grains have
not reached a point. Growth ends by impingement or by nucleation; latent heat
delays nucleation. A radial heat-flow calculation gives the reach of one survivor.
Internal units: nm, ns, K; nm/ns equals m/s. Material values are rough inputs.
"""
import math
import numpy as np
from scipy import constants, fft, ndimage
from scipy.integrate import cumulative_trapezoid, solve_ivp, trapezoid
from scipy.optimize import brentq

KB = constants.k
KB_EV = constants.k / constants.e
MELT = 1687.0              # K
THICK = 100.0              # nm
LATENT = 4.2e9             # J/m3
CAPACITY = 2.5e6           # J/(m3 K)
HEAT = LATENT / CAPACITY   # K, adiabatic temperature rise on full freezing
COOL = 15.0                # K/ns without latent heat
CONDUCT = 55.0             # W/(m K)
ALPHA = CONDUCT / CAPACITY * 1e9   # nm2/ns
GAMMA = 0.34               # J/m2, crystal-liquid interface energy
PREFACTOR = 1e39           # nuclei/(m3 s)
ATOMS = 5.0e28             # atoms/m3
LATENT_ATOM = LATENT / ATOMS / constants.e  # eV
V_SCALE = 40.0             # m/s
E_MOVE = 0.40              # eV
R_START = 20.0             # nm
ROUGH = 5.0                # nm, rms melt-depth variation
CORR = 40.0                # nm, melt-depth correlation length


def speed(temp):
    mobility = np.exp(-E_MOVE / KB_EV * (1 / temp - 1 / MELT))
    drive = LATENT_ATOM * (1 - temp / MELT) / (KB_EV * temp)
    return V_SCALE * mobility * (1 - np.exp(-drive))


def nucleation(temp, gamma=GAMMA):
    """Nuclei per nm2 of film per ns."""
    under = np.maximum(MELT - temp, 1.0)
    barrier = 16 * np.pi * gamma**3 / (3 * (LATENT * under / MELT)**2)
    return PREFACTOR * 1e-36 * THICK * np.exp(-barrier / (KB * temp))


def island_density(level, length):
    return level * math.exp(-level**2 / 2) / ((2 * math.pi)**1.5 * length**2)


def survivor_share(density, time, radius, rate):
    """Survivor area share by quadrature for a prescribed history."""
    m0 = cumulative_trapezoid(rate, time, initial=0)
    m1 = cumulative_trapezoid(rate * radius, time, initial=0)
    m2 = cumulative_trapezoid(rate * radius**2, time, initial=0)
    nucleated = np.pi * (radius**2 * m0 - 2 * radius * m1 + m2)
    liquid = np.exp(-np.pi * density * radius**2 - nucleated)
    return trapezoid(2 * np.pi * density * radius * liquid, radius)


def solidify_film(density, heat=HEAT, spheres=False):
    """Random survivors and nuclei sharing one film temperature."""
    def extended(y):
        new = 4 * np.pi / 3 * y[5] / THICK if spheres else np.pi * y[4]
        return np.pi * density * y[1]**2 + new

    def rhs(t, y):
        v, rate = speed(y[0]), nucleation(y[0])
        liquid = np.exp(-extended(y))
        old_growth = 2 * np.pi * density * y[1] * v * liquid
        new_growth = (4 * np.pi * y[4] / THICK if spheres
                      else 2 * np.pi * y[3]) * v * liquid
        return [-COOL + heat * (old_growth + new_growth), v, rate, y[2] * v,
                2 * y[3] * v, 3 * y[4] * v, old_growth, rate * liquid]

    def finished(t, y):
        return extended(y) - 12.0
    finished.terminal = True
    tolerance = [1e-4, 1e-4, 1e-13, 1e-11, 1e-9, 1e-6, 1e-8, 1e-13]
    answer = solve_ivp(rhs, (0, 3000), [MELT] + [0.0] * 7, method="LSODA",
                       rtol=1e-7, atol=tolerance, max_step=1.0,
                       events=finished, dense_output=True)
    assert answer.success and len(answer.t_events[0]) == 1
    return answer


def run_cell(outer, cool=COOL, heat=HEAT, gamma=GAMMA, alpha=ALPHA,
             rings=80, dt=0.1):
    """One survivor in an insulated disk; conduction implicit in time."""
    dr = outer / rings
    area = np.pi * (2 * np.arange(rings) + 1) * dr**2
    link = 2 * np.pi * alpha * np.arange(1, rings)
    matrix = np.eye(rings)
    for j, g in enumerate(link):
        matrix[j, j] += dt * g / area[j]
        matrix[j, j + 1] -= dt * g / area[j]
        matrix[j + 1, j + 1] += dt * g / area[j + 1]
        matrix[j + 1, j] -= dt * g / area[j + 1]
    inverse = np.linalg.inv(matrix)
    temp = np.full(rings, MELT)
    radius, time, nuclei, coldest, contrast = R_START, 0.0, 0.0, MELT, 0.0
    while radius < outer and nuclei < 20 and time < 1500:
        j = min(int(radius / dr), rings - 1)
        new_radius = radius + dt * float(speed(temp[j]))
        temp[j] += heat * np.pi * (new_radius**2 - radius**2) / area[j]
        temp = inverse @ (temp - cool * dt)
        radius, time = new_radius, time + dt
        if j + 1 < rings:
            nuclei += dt * float(nucleation(temp[j + 1:], gamma) @ area[j + 1:])
        if temp[-1] < coldest:
            coldest, contrast = temp[-1], temp[j] - temp[-1]
    return nuclei, time, MELT - coldest, contrast


def reach(**changes):
    """Disk radius for one expected nucleus before closure."""
    low, high = 100.0, 5000.0
    assert run_cell(low, **changes)[0] < 1 < run_cell(high, **changes)[0]
    for _ in range(11):
        middle = math.sqrt(low * high)
        if run_cell(middle, **changes)[0] < 1:
            low = middle
        else:
            high = middle
    return math.sqrt(low * high)


rng = np.random.default_rng(12)

# Count surviving islands in simulated Gaussian melt-depth fields.
size, length, fields = 1024, 8.0, 16
wave = 2 * np.pi * fft.fftfreq(size)
half_wave = 2 * np.pi * fft.rfftfreq(size)
line = np.exp(-(wave * length)**2 / 4)
filter2 = line[:, None] * np.exp(-(half_wave * length)**2 / 4) / np.mean(line**2)
counts, boxes = {2.5: 0, 3.0: 0}, []
for _ in range(fields):
    field = fft.irfft2(fft.rfft2(rng.standard_normal((size, size))) * filter2,
                       s=(size, size))
    for level in counts:
        labels, number = ndimage.label(field > level, structure=np.ones((3, 3)))
        counts[level] += number
        if level == 3.0:
            places = np.array([[s[0].start, s[1].start]
                               for s in ndimage.find_objects(labels)])
            grid = np.histogram2d(places[:, 0], places[:, 1], bins=4,
                                  range=[[0, size], [0, size]])[0]
            boxes.extend(grid.ravel())
print("ISLAND COUNT TEST (simulated / formula)")
for level, number in counts.items():
    expected = island_density(level, length) * size**2 * fields
    print(f"level u={level:.1f}: {number} / {expected:.1f} islands")
    assert abs(number / expected - 1) < 0.15  # sampling and pixel error
fano = np.var(boxes, ddof=1) / np.mean(boxes)
print(f"island count variance/mean at u=3: {fano:.2f} (Poisson: 1)")
assert abs(fano - 1) < 0.35  # finite number of boxes

# Explicit random growth with changing speed and rising nucleation.
print("RANDOM GROWTH TEST, dimensionless (simulated / formula)")
end, strength, box = 2.0, 3.0, 20.0
time = np.linspace(0, end, 4001)
radius = time + 0.25 * time**2
for density in (0.2, 2.0):
    hits = []
    for _ in range(15):
        probes = rng.uniform(0, box, (300, 2))
        arrivals = []
        for mean, nucleated in ((density * box**2, False),
                                (strength * end**4 / 4 * box**2, True)):
            number = rng.poisson(mean)
            points = rng.uniform(0, box, (number, 2))
            birth = end * rng.random(number)**0.25 if nucleated else np.zeros(number)
            dx = np.abs(probes[:, None, 0] - points[None, :, 0])
            dy = np.abs(probes[:, None, 1] - points[None, :, 1])
            distance = np.hypot(np.minimum(dx, box - dx), np.minimum(dy, box - dy))
            arrivals.append((distance + birth + 0.25 * birth**2).min(axis=1))
        hits.append(np.mean(arrivals[0] < arrivals[1]))
    formula = survivor_share(density, time, radius, strength * time**3)
    print(f"N={density:.1f}: survivor share {np.mean(hits):.3f} / {formula:.3f}")
    assert abs(np.mean(hits) - formula) < 0.05  # finite random sample

print("SILICON INPUTS (rough)")
print(f"thickness {THICK:.0f} nm; melting point {MELT:.0f} K; cooling {COOL:.0f} K/ns")
print(f"latent heat {LATENT:.2e} J/m3; heat capacity {CAPACITY:.2e} J/(m3 K)")
print(f"latent temperature rise L/C {HEAT:.0f} K; conductivity {CONDUCT:.0f} W/(m K)")
print(f"interface energy {GAMMA:.2f} J/m2; nucleation prefactor {PREFACTOR:.1e} /(m3 s)")
print(f"growth scale {V_SCALE:.0f} m/s; activation {E_MOVE:.2f} eV; "
      f"latent heat/atom {LATENT_ATOM:.3f} eV")
print(f"initial survivor radius in disk model {R_START:.0f} nm")
for under in (100, 300, 500):
    print(f"undercooling {under} K: speed {speed(MELT-under):.2f} m/s, "
          f"nucleation {nucleation(MELT-under)*1e6:.2e} /(um2 ns)")

print("UNIFORM-TEMPERATURE FILM")
print("N (/um2), survivor share, survivor grain area (um2), class-mean area (um2)")
densities = [30.0, 10.0, 3.0, 1.0, 0.5, 0.3, 0.1, 0.01]
typical, shares = [], []
for density in densities:
    film = solidify_film(density * 1e-6)
    share, nuclei = film.y[6, -1], film.y[7, -1] * 1e6
    other = max(0.0, 1 - share)
    measure = share**2 / density + (other**2 / nuclei if other > 1e-3 else 0)
    typical.append(measure)
    shares.append(share)
    print(f"{density:5.2f}  {share:.3f}  {share/density:.3f}  {measure:.3f}")
    if density == 0.3:
        dense_time = np.linspace(0, film.t[-1], 12001)
        history = film.sol(dense_time)
        check = survivor_share(density * 1e-6, dense_time, history[1],
                               nucleation(history[0]))
        assert abs(check - share) < 0.01
best = int(np.argmax(typical))
assert 0 < best < len(densities) - 1
no_heat_share = solidify_film(1e-6, heat=0.0).y[6, -1]
assert shares[densities.index(1.0)] > no_heat_share
print(f"survivor share at 1/um2 without latent heat: {no_heat_share:.3f}")
flat = solidify_film(0.0).y[7, -1] * 1e6
round_nuclei = solidify_film(0.0, spheres=True).y[7, -1] * 1e6
print(f"complete melt, grain density: disks {flat:.2f}, spheres {round_nuclei:.2f} /um2")
print(f"complete melt, mean area: disks {1/flat:.3f}, spheres {1/round_nuclei:.3f} um2")
assert typical[best] > max(1 / flat, 1 / round_nuclei)

# Fast conduction must recover an independently integrated uniform disk.
test_outer = 600.0
fast = run_cell(test_outer, alpha=1000 * ALPHA)


def disk_temperature(t, r):
    return MELT - COOL * t + HEAT * (r**2 - R_START**2) / test_outer**2


def closed(t, y):
    return y[0] - test_outer


closed.terminal = True
disk = solve_ivp(lambda t, y: [speed(disk_temperature(t, y[0]))], (0, 1000),
                 [R_START], method="LSODA", rtol=1e-8, atol=1e-6,
                 max_step=0.5, events=closed)
deepest = MELT - np.min(disk_temperature(disk.t, disk.y[0]))
assert abs(fast[1] / disk.t[-1] - 1) < 0.02
assert abs(fast[2] - deepest) < 5  # first-order time step
print("SINGLE-SURVIVOR DISK")
print(f"uniform test, b=600 nm: closure {fast[1]:.1f} / {disk.t[-1]:.1f} ns; "
      f"undercooling {fast[2]:.1f} / {deepest:.1f} K")

base = reach()
fine = reach(rings=160)
uniform = reach(alpha=1000 * ALPHA)
without_heat = reach(heat=0.0)
assert abs(fine / base - 1) < 0.03
assert without_heat < base
for fraction in (0.5, 0.8, 1.0):
    nuclei, closing, under, contrast = run_cell(fraction * base)
    print(f"b={fraction*base:.0f} nm: expected nuclei {nuclei:.2e}, end {closing:.1f} ns, "
          f"edge undercooling {under:.0f} K, front-edge difference {contrast:.0f} K")
print(f"reach b_c: {base:.0f} nm; doubled grid {fine:.0f} nm")
print(f"largest grain diameter 2b_c: {2*base/1000:.2f} um")
print(f"reach with uniform temperature {uniform:.0f} nm; without latent heat "
      f"{without_heat:.0f} nm")

free_time = np.linspace(0, 60, 6001)
free_temp = MELT - COOL * free_time
free_radius = R_START + cumulative_trapezoid(speed(free_temp), free_time, initial=0)
born = cumulative_trapezoid(nucleation(free_temp) * 1e6, free_time, initial=0)
onset = int(np.searchsorted(born, 1.0))
estimate = math.sqrt(2 * free_radius[onset] * speed(free_temp[onset]) * HEAT / COOL)
assert 0.5 < uniform / estimate < 2
print(f"free cooling to 1 nucleus/um2: {free_time[onset]:.1f} ns, undercooling "
      f"{MELT-free_temp[onset]:.0f} K, radius {free_radius[onset]:.0f} nm")
print(f"heat-balance estimate of uniform reach: {estimate:.0f} nm")

print("NEGLECTED OR UNCERTAIN EFFECTS")
print(f"reach at 10 K/ns: {reach(cool=10.0):.0f} nm; "
      f"at interface energy 0.36 J/m2: {reach(gamma=0.36):.0f} nm")
curvature = GAMMA * MELT / (LATENT * R_START * 1e-9)
print(f"curvature undercooling of a full-thickness disk at initial radius: {curvature:.1f} K")
k_oxide, c_oxide = 2.0, 2.6e6
rates = [k_oxide * (MELT - 300) / math.sqrt(math.pi * k_oxide / c_oxide * t * 1e-9)
         / (CAPACITY * THICK * 1e-9) * 1e-9 for t in (200, 300)]
print(f"oxide cooling only while film stays at melting point, at 200, 300 ns: {rates[0]:.1f}, {rates[1]:.1f} K/ns")

critical = 1e6 / (math.pi * base**2)
levels = [brentq(lambda u: island_density(u, CORR) * 1e6 - n, 1.0, 8.0)
          for n in (5 * critical, critical)]
depth = ROUGH * (levels[1] - levels[0])
energy = LATENT * depth * 1e-9 * 0.1
full_energy = LATENT * THICK * 1e-9 * 0.1
print("MELT WINDOW")
print(f"roughness {ROUGH:.0f} nm; correlation length {CORR:.0f} nm")
print(f"density N_c {critical:.2f}, 5N_c {5*critical:.2f} /um2; "
      f"levels u {levels[1]:.2f}, {levels[0]:.2f}")
print(f"melt-depth width {depth:.2f} nm; latent energy of that depth in a thicker film {energy:.2f} mJ/cm2")
print(f"latent energy of whole film {full_energy:.1f} mJ/cm2")
print("PASS")
```

Printed output:

```
ISLAND COUNT TEST (simulated / formula)
level u=2.5: 1804 / 1828.3 islands
level u=3.0: 553 / 554.7 islands
island count variance/mean at u=3: 1.04 (Poisson: 1)
RANDOM GROWTH TEST, dimensionless (simulated / formula)
N=0.2: survivor share 0.719 / 0.704
N=2.0: survivor share 0.999 / 0.998
SILICON INPUTS (rough)
thickness 100 nm; melting point 1687 K; cooling 15 K/ns
latent heat 4.20e+09 J/m3; heat capacity 2.50e+06 J/(m3 K)
latent temperature rise L/C 1680 K; conductivity 55 W/(m K)
interface energy 0.34 J/m2; nucleation prefactor 1.0e+39 /(m3 s)
growth scale 40 m/s; activation 0.40 eV; latent heat/atom 0.524 eV
initial survivor radius in disk model 20 nm
undercooling 100 K: speed 6.84 m/s, nucleation 2.56e-200 /(um2 ns)
undercooling 300 K: speed 11.95 m/s, nucleation 1.69e-16 /(um2 ns)
undercooling 500 K: speed 9.80 m/s, nucleation 5.47e-01 /(um2 ns)
UNIFORM-TEMPERATURE FILM
N (/um2), survivor share, survivor grain area (um2), class-mean area (um2)
30.00  1.000  0.033  0.033
10.00  1.000  0.100  0.100
 3.00  1.000  0.333  0.333
 1.00  0.994  0.994  0.988
 0.50  0.974  1.948  1.897
 0.30  0.891  2.971  2.649
 0.10  0.082  0.817  0.125
 0.01  0.006  0.629  0.045
survivor share at 1/um2 without latent heat: 0.363
complete melt, grain density: disks 24.95, spheres 65.50 /um2
complete melt, mean area: disks 0.040, spheres 0.015 um2
SINGLE-SURVIVOR DISK
uniform test, b=600 nm: closure 114.2 / 114.1 ns; undercooling 177.9 / 177.4 K
b=530 nm: expected nuclei 7.71e-40, end 115.4 ns, edge undercooling 214 K, front-edge difference 77 K
b=847 nm: expected nuclei 5.39e-08, end 119.0 ns, edge undercooling 367 K, front-edge difference 147 K
b=1059 nm: expected nuclei 9.51e-01, end 121.9 ns, edge undercooling 481 K, front-edge difference 187 K
reach b_c: 1059 nm; doubled grid 1059 nm
largest grain diameter 2b_c: 2.12 um
reach with uniform temperature 1232 nm; without latent heat 372 nm
free cooling to 1 nucleus/um2: 34.0 ns, undercooling 510 K, radius 338 nm
heat-balance estimate of uniform reach: 852 nm
NEGLECTED OR UNCERTAIN EFFECTS
reach at 10 K/ns: 1402 nm; at interface energy 0.36 J/m2: 1150 nm
curvature undercooling of a full-thickness disk at initial radius: 6.8 K
oxide cooling only while film stays at melting point, at 200, 300 ns: 16.0, 13.0 K/ns
MELT WINDOW
roughness 5 nm; correlation length 40 nm
density N_c 0.28, 5N_c 1.42 /um2; levels u 3.52, 2.97
melt-depth width 2.74 nm; latent energy of that depth in a thicker film 1.15 mJ/cm2
latent energy of whole film 42.0 mJ/cm2
PASS
```
